# Transmission-line extraction with an uncontacted strip under the metal edge: verification in Python

```python
# Result under test: if a strip of length delta behind each metal front edge
# makes no contact, long-contact transmission-line extraction returns
#   rho_app = rho_c * (1 + delta/L_T)**2,  L_T = sqrt(rho_c/R_sheet),
# which is 2.25 rho_c for delta = 0.5 um and L_T = 1 um.
# Symbols: rho_c true contact resistivity, R_sheet film sheet resistance,
# L_T true transfer length, spacing = distance between metal front edges.
# Internal units: micrometre, ohm, ohm um^2 (1 ohm cm^2 = 1e8 ohm um^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

R_sheet = 100.0          # ohm per square
rho_c = 1e-6 * 1e8       # ohm um^2
width = 100.0            # um
metal_length = 10.0      # um, includes the uncontacted strip
delta = 0.5              # um
thickness = 0.1          # um
spacings = np.array([2.0, 5.0, 10.0, 20.0, 40.0])
step = 0.01              # um, network cell
L_T = np.sqrt(rho_c / R_sheet)


def close(a, b, tol=1e-4):
    # network discretization error is of relative order (step/L_T)^2
    return abs(a - b) <= tol * abs(b)


def network_resistance(node_count, edges):
    """Resistance between the last two nodes of a resistor network."""
    first, second, cond = [], [], []
    for i, j, g in edges:
        i, j, g = np.broadcast_arrays(i, j, g)
        first.append(i.ravel())
        second.append(j.ravel())
        cond.append(g.ravel())
    i, j, g = map(np.concatenate, (first, second, cond))
    rows = np.concatenate([i, j, i, j])
    cols = np.concatenate([i, j, j, i])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)),
                        shape=(node_count, node_count)).tocsc()
    current = np.zeros(node_count - 1)
    current[-1] = 1.0
    potential = spsolve(matrix[:-1, :-1].tocsc(), current,
                        permc_spec="MMD_AT_PLUS_A")
    return potential[-1]


def pair_resistance(spacing, strip, length=metal_length, rho=rho_c,
                    strip_rho=np.inf, sheet_under=R_sheet):
    """Two contacts on one film, each with a strip of its own resistivity."""
    count = int(round((2 * length + spacing) / step))
    x = (np.arange(count) + 0.5) * step
    depth = np.maximum(length - x, x - length - spacing)
    under = depth > 0
    local_rho = np.where(depth > strip, rho, strip_rho)
    shunt = np.where(under, step * width / local_rho, 0.0)
    cell_r = np.where(under, sheet_under, R_sheet) * step / width
    cells = np.arange(count)
    left = cells[(shunt > 0) & (x < length)]
    right = cells[(shunt > 0) & (x > length)]
    edges = [(cells[:-1], cells[1:], 2 / (cell_r[:-1] + cell_r[1:])),
             (left, count, shunt[left]),
             (right, count + 1, shunt[right])]
    return network_resistance(count + 2, edges)


def extract(strip, offset=0.0, **options):
    """Straight-line fit and standard long-contact reading of it."""
    data = np.array([pair_resistance(d, strip, **options) for d in spacings])
    slope, intercept = np.polyfit(spacings + offset, data, 1)
    sheet = slope * width
    length_app = intercept / (2 * slope)
    return data, sheet, intercept / 2, length_app, sheet * length_app**2


# Main result, other strip lengths, and the cure by true spacing
clean = extract(0.0)
strip_case = extract(delta)
corrected = extract(delta, offset=2 * delta)
ratio = strip_case[4] / rho_c
assert close(L_T, 1.0, 1e-12)
assert close(clean[4], rho_c)
assert close(strip_case[1], R_sheet)
assert close(strip_case[3], L_T + delta)
assert close(ratio, 2.25)
for other in (0.25, 1.0):
    assert close(extract(other)[4] / rho_c, (1 + other / L_T)**2)
assert close(corrected[4], rho_c)
assert close(strip_case[2] - clean[2], R_sheet * delta / width)

# Short contact: the long-contact factor must fail in the predicted way
short_length = 2.0
short_ratio = extract(delta, length=short_length)[4] / rho_c
short_app = delta + L_T / np.tanh((short_length - delta) / L_T)
assert close(short_ratio, short_app**2 / L_T**2)
assert short_ratio > 2.4


# Leaky strip: a transmission line loaded by the good contact
def leaky_ratio(strip_rho):
    line = np.sqrt(strip_rho / R_sheet)
    t = np.tanh(delta / line)
    return (line * (L_T + line * t) / (line + L_T * t) / L_T)**2


leaky = extract(delta, strip_rho=100 * rho_c)[4] / rho_c
assert close(leaky, leaky_ratio(100 * rho_c))
assert leaky < ratio

# Tunnelling through the strip: sum over transverse momenta, T = exp(-2 k s),
# with the free-electron mass in the barrier; a lighter mass leaks far more
barrier_eV, gap_A = 2.0, 20.0
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
kappa = np.sqrt(barrier_eV / kinetic)
scaled = quad(lambda q: q * np.exp(-2 * gap_A * (np.hypot(kappa, q) - kappa)),
              0, 5, epsabs=1e-14, limit=200)[0]
closed = kappa / (2 * gap_A) + 1 / (4 * gap_A**2)
assert close(scaled, closed, 1e-6)
tunnel_g = (2 * const.e**2 / const.h / (2 * np.pi)
            * closed * np.exp(-2 * kappa * gap_A))           # S/angstrom^2
tunnel_rho = 1e-8 / tunnel_g                                # ohm um^2
assert tunnel_rho > 1e4 * rho_c
assert close(leaky_ratio(tunnel_rho), 2.25)


# Vertical current in the film: two-dimensional network
def film_ratio(anisotropy):
    lead, layers = 2.0, 10
    hz = thickness / layers
    columns = int(round((lead + metal_length) / step))
    node = np.arange(columns * layers).reshape(columns, layers)
    source, ground = columns * layers, columns * layers + 1
    rho_x = R_sheet * thickness
    gx = hz * width / (rho_x * step)
    gz = step * width / (anisotropy * rho_x * hz)
    x = (np.arange(columns) + 0.5) * step
    top = node[x > lead + delta, -1]
    g_top = 1 / (rho_c / (step * width) + 1 / (2 * gz))
    edges = [(node[:-1], node[1:], gx), (node[:, :-1], node[:, 1:], gz),
             (node[0], source, 2 * gx), (top, ground, g_top)]
    total = network_resistance(columns * layers + 2, edges)
    front = total - R_sheet * lead / width
    return (front * width / R_sheet / L_T)**2


def film_bound(anisotropy):
    # dissipation of the thin-film current pattern bounds the resistance
    extra = anisotropy * thickness**2 / (6 * L_T)
    return ((L_T + delta + extra) / L_T)**2


mass_plane, mass_axis = 0.4, 4.0
anisotropy = mass_axis / mass_plane
film_iso, film_aniso = film_ratio(1.0), film_ratio(anisotropy)
for value, factor in ((film_iso, 1.0), (film_aniso, anisotropy)):
    assert 2.25 < value < film_bound(factor) + 1e-3
assert film_aniso > film_iso

# Metal resistance: two rails, current leaves evenly along the whole rear edge
# (a small probe tip would add more)
metal_sheet = 0.1
n = int(round(metal_length / step))
cells = np.arange(n)
contacted = cells[(cells + 0.5) * step > delta]
g_film = width / (R_sheet * step)
g_metal = width / (metal_sheet * step)
rail_R = network_resistance(2 * n + 2, [
    (cells[:-1], cells[1:], g_film),
    (n + cells[:-1], n + cells[1:], g_metal),
    (contacted, n + contacted, step * width / rho_c),
    (0, 2 * n, 2 * g_film), (2 * n - 1, 2 * n + 1, 2 * g_metal)])
metal_extra = rail_R - R_sheet * (L_T + delta) / width
metal_first_order = metal_sheet * (metal_length - delta - 1.5 * L_T) / width
assert close(metal_extra, metal_first_order, 1e-2)  # first order in metal R
metal_ratio = (rail_R * width / R_sheet / L_T)**2

# Depletion raises the sheet resistance under the metal. Upper estimate: full
# depletion, with the same band bending under the strip as under the contact
density = 5e26           # m^-3
permittivity, bending = 40.0, 0.5
depletion = np.sqrt(2 * permittivity * const.epsilon_0 * bending
                    / (const.e * density))
field_slope = const.e * density / (permittivity * const.epsilon_0)
bend_check = quad(lambda z: field_slope * z, 0, depletion)[0]
assert close(bend_check, bending, 1e-8)
sheet_factor = 1 / (1 - depletion * 1e6 / thickness)
depleted = extract(delta, sheet_under=sheet_factor * R_sheet)[4] / rho_c
assert close(depleted, (sheet_factor * delta / L_T + np.sqrt(sheet_factor))**2)

# Degeneracy: Fermi energy checked by counting states in an ellipsoid
mass_dos = (mass_plane**2 * mass_axis)**(1 / 3)
density_A = density * 1e-30
fermi = kinetic / mass_dos * (3 * np.pi**2 * density_A)**(2 / 3)
grid = (np.arange(80) + 0.5) / 40 - 1
k_plane = np.sqrt(fermi * mass_plane / kinetic)
k_axis = np.sqrt(fermi * mass_axis / kinetic)
kx, ky, kz = np.meshgrid(grid * k_plane, grid * k_plane, grid * k_axis,
                         sparse=True)
energy = kinetic * ((kx**2 + ky**2) / mass_plane + kz**2 / mass_axis)
cell_volume = k_plane**2 * k_axis / 40**3
counted = 2 * np.sum(energy < fermi) * cell_volume / (2 * np.pi)**3
assert close(counted, density_A, 1e-2)  # finite k grid
thermal = const.k * 300 / const.e
assert fermi > 5 * thermal
mobility = 1 / (const.e * density * R_sheet * thickness * 1e-6) * 1e4

# Temperature of use: contact resistivity 20 percent lower, same film
hot_ratio = extract(delta, rho=0.8 * rho_c)[4] / (0.8 * rho_c)
assert close(hot_ratio, (1 + delta / (L_T * np.sqrt(0.8)))**2)

# Linearity, and the field that the test current adds across the strip
# (any built-in field there is not included)
test_current = 1e-3
interface_V = test_current * clean[2]
front_V = test_current * strip_case[2]
strip_field = front_V / (gap_A * 1e-8) / 1e6
assert interface_V < 0.1 * thermal
assert strip_field < 0.1

atomic_rho = const.hbar / const.e**2 * const.value("Bohr radius")**2 * 1e4
print(f"film sheet resistance: {R_sheet:.1f} ohm/sq")
print(f"true contact resistivity: {rho_c*1e-8:.3e} ohm cm2")
print(f"contact width: {width:.0f} um")
print(f"metal length: {metal_length:.1f} um")
print(f"uncontacted strip: {delta:.2f} um")
print(f"true transfer length: {L_T:.3f} um")
for d, r in zip(spacings, strip_case[0]):
    print(f"resistance at spacing {d:.0f} um: {r:.3f} ohm")
print(f"fitted sheet resistance: {strip_case[1]:.2f} ohm/sq")
print(f"contact resistance, no strip: {clean[2]:.3f} ohm")
print(f"contact resistance, with strip: {strip_case[2]:.3f} ohm")
print(f"apparent transfer length: {strip_case[3]:.3f} um")
print(f"  the same: {strip_case[3]*1e4:.0f} angstrom")
print(f"apparent contact resistivity: {strip_case[4]*1e-8:.3e} ohm cm2")
print(f"  the same: {strip_case[4]*1e-8/atomic_rho:.3e} atomic units")
print(f"overestimate factor: {ratio:.3f}")
print(f"resistivity from true spacing: {corrected[4]*1e-8:.3e} ohm cm2")
print(f"short metal length: {short_length:.1f} um")
print(f"factor, short metal: {short_ratio:.3f}")
print(f"factor, strip leaking at 100 rho_c: {leaky:.3f}")
print(f"film thickness: {thickness*1e3:.0f} nm")
print(f"carrier density (rough): {density*1e-6:.1e} cm-3")
print(f"implied mobility: {mobility:.1f} cm2/Vs")
print(f"in-plane mass (rough): {mass_plane:.1f} m_e")
print(f"c-axis mass (rough): {mass_axis:.1f} m_e")
print(f"factor, 2D isotropic film: {film_iso:.3f}")
print(f"factor, 2D anisotropic film: {film_aniso:.3f}")
print(f"upper bound, anisotropic film: {film_bound(anisotropy):.3f}")
print(f"relative permittivity (rough): {permittivity:.0f}")
print(f"band bending (rough): {bending:.2f} eV")
print(f"depletion width: {depletion*1e9:.2f} nm")
print(f"sheet resistance rise under metal: {100*(sheet_factor-1):.2f} %")
print(f"factor with depletion: {depleted:.3f}")
print(f"metal sheet resistance (rough): {metal_sheet:.2f} ohm/sq")
print(f"added metal resistance: {metal_extra:.4f} ohm")
print(f"factor with metal resistance: {metal_ratio:.3f}")
print(f"strip insulator thickness: {gap_A/10:.1f} nm")
print(f"strip barrier (rough): {barrier_eV:.1f} eV")
print(f"strip tunnelling resistivity: {tunnel_rho*1e-8:.1e} ohm cm2")
print(f"Fermi energy: {fermi:.3f} eV")
print(f"thermal energy at 300 K: {thermal:.4f} eV")
print(f"factor, rho_c lower by 20 %: {hot_ratio:.3f}")
print(f"test current: {test_current*1e3:.1f} mA")
print(f"largest interface voltage: {interface_V*1e3:.2f} mV")
print(f"front-edge voltage: {front_V*1e3:.2f} mV")
print(f"field added across strip by test current: {strip_field:.4f} MV/cm")
print("done: every assertion held")
```

Output:

```
film sheet resistance: 100.0 ohm/sq
true contact resistivity: 1.000e-06 ohm cm2
contact width: 100 um
metal length: 10.0 um
uncontacted strip: 0.50 um
true transfer length: 1.000 um
resistance at spacing 2 um: 5.000 ohm
resistance at spacing 5 um: 8.000 ohm
resistance at spacing 10 um: 13.000 ohm
resistance at spacing 20 um: 23.000 ohm
resistance at spacing 40 um: 43.000 ohm
fitted sheet resistance: 100.00 ohm/sq
contact resistance, no strip: 1.000 ohm
contact resistance, with strip: 1.500 ohm
apparent transfer length: 1.500 um
  the same: 15000 angstrom
apparent contact resistivity: 2.250e-06 ohm cm2
  the same: 1.956e+07 atomic units
overestimate factor: 2.250
resistivity from true spacing: 1.000e-06 ohm cm2
short metal length: 2.0 um
factor, short metal: 2.575
factor, strip leaking at 100 rho_c: 2.226
film thickness: 100 nm
carrier density (rough): 5.0e+20 cm-3
implied mobility: 12.5 cm2/Vs
in-plane mass (rough): 0.4 m_e
c-axis mass (rough): 4.0 m_e
factor, 2D isotropic film: 2.255
factor, 2D anisotropic film: 2.297
upper bound, anisotropic film: 2.300
relative permittivity (rough): 40
band bending (rough): 0.50 eV
depletion width: 2.10 nm
sheet resistance rise under metal: 2.15 %
factor with depletion: 2.315
metal sheet resistance (rough): 0.10 ohm/sq
added metal resistance: 0.0080 ohm
factor with metal resistance: 2.274
strip insulator thickness: 2.0 nm
strip barrier (rough): 2.0 eV
strip tunnelling resistivity: 1.7e+03 ohm cm2
Fermi energy: 0.267 eV
thermal energy at 300 K: 0.0259 eV
factor, rho_c lower by 20 %: 2.431
test current: 1.0 mA
largest interface voltage: 1.00 mV
front-edge voltage: 1.50 mV
field added across strip by test current: 0.0075 MV/cm
done: every assertion held
```
